# Substrate roughness transfer and intrinsic roughness in a linearly smoothing film

## One ripple and no noise

Let a substrate carry a single ripple of small amplitude $a_0$ and angular wavenumber $k$. A film is deposited on it, and the surface relaxes so that the amplitude falls at a rate proportional to itself. With the mean film thickness $h$ as the clock,

$$\frac{da}{dh}=-\nu k^n a,\qquad a(h)=a_0e^{-\nu k^n h}.$$

The mean square height of a ripple is $a^2/2$, so it falls by the square of the amplitude factor, $e^{-2\nu k^nh}$. This is the origin of the 2 in the exponent of a power spectrum.

Now take the opposite case: a flat substrate and no relaxation. Units of volume $\Omega$ land at random. In a cell of area $s$ the mean number of units is $hs/\Omega$, and for independent arrivals on a surface much larger than the cell the variance of the number equals this mean. Each unit raises the cell by $\Omega/s$, so the height variance is $(\Omega/s)^2hs/\Omega=\Omega h/s$. It grows in proportion to thickness.

A real film does both at once. It forgets the substrate while it creates roughness, and the new roughness is smoothed by the same mechanism as the old.

## Conventions and result

The surface height is $z(\mathbf r,h)$ over a large periodic area $A$. Define

$$z_{\mathbf k}=\int_A z\,e^{-i\mathbf k\cdot\mathbf r}\,d^2r,\qquad P(k,h)=\frac{\langle|z_{\mathbf k}|^2\rangle}{A},\qquad \sigma^2=\int\frac{d^2k}{(2\pi)^2}\,P .$$

Here $\sigma$ is the rms roughness, $k=2\pi/\text{wavelength}$, and $P$ has the unit length$^4$. Only $\mathbf k\neq0$ matters, since $\mathbf k=0$ is the mean height. The surface is statistically isotropic.

Between arrivals each mode obeys $dz_{\mathbf k}/dh=-\nu k^nz_{\mathbf k}$, with $\nu>0$ and $n>0$ constant. The unit of $\nu$ is length$^{n-1}$. Capillarity-driven surface diffusion gives $n=4$. For small slopes and isotropic surface energy, the excess chemical potential is proportional to $-\nabla^2z$. Atoms flow down its gradient, so the current is proportional to $+\nabla(\nabla^2z)$. Conservation of volume sets $\partial z/\partial t$ equal to minus the divergence of the volume current, hence $\partial z/\partial t=-B\nabla^4z$ with $B>0$. In Fourier space $\nabla^4\to k^4$. Dividing by the growth rate $R=dh/dt$ gives $\nu=B/R$: slower growth allows more smoothing per unit thickness.

The result to be derived is

$$P(k,h)=P_{\rm sub}(k)\,e^{-x}+\frac{\Omega}{2\nu k^n}\left(1-e^{-x}\right),\qquad x=2\nu k^nh. \tag{1}$$

The first term is transferred roughness and the second is intrinsic roughness. The intrinsic term is not multiplied by $e^{-x}$. It approaches its stationary value through $1-e^{-x}$, with the same relaxation exponent.

## First derivation: follow every arrival

Number the arriving units $i=1,2,\dots,N$. After $i$ arrivals the mean thickness is $h_i=i\Omega/A$, and $N=Ah/\Omega$. A unit much smaller than $1/k$ adds the height $\Omega\,\delta(\mathbf r-\mathbf r_i)$, whose transform is $\Omega e^{-i\mathbf k\cdot\mathbf r_i}$. This contribution then relaxes over the remaining thickness $h-h_i$. Because the evolution is linear, contributions add:

$$z_{\mathbf k}(h)=z_{\mathbf k}(0)e^{-\nu k^nh}+\Omega\sum_{i=1}^{N}e^{-i\mathbf k\cdot\mathbf r_i}e^{-\nu k^n(h-h_i)}. \tag{2}$$

Suppose the landing positions are uniform over $A$, independent of each other and of the substrate. For an allowed $\mathbf k\ne0$,

$$\langle e^{-i\mathbf k\cdot\mathbf r_i}\rangle=\frac1A\int_Ae^{-i\mathbf k\cdot\mathbf r}d^2r=0 .$$

When (2) is squared and averaged, three kinds of term appear:

- A product of the substrate term and an arrival factorizes by independence. It contains the zero average above and vanishes.
- A product of two different arrivals factorizes into two zero averages and vanishes.
- The product of an arrival with its own conjugate has phase factor 1 and survives.

Therefore

$$P(k,h)=P_{\rm sub}e^{-2\nu k^nh}+\frac{\Omega^2}{A}\sum_{i=1}^{N}e^{-2\nu k^n(h-h_i)} .$$

Successive $h_i$ differ by $\Omega/A$, which tends to zero for a large area. The sum becomes $(A/\Omega)\int_0^hdh'$, and one factor of $\Omega$ cancels:

$$P_{\rm int}=\Omega\int_0^he^{-2\nu k^n(h-h')}dh'=\Omega\int_0^he^{-2\nu k^nu}du=\frac{\Omega}{2\nu k^n}\left(1-e^{-2\nu k^nh}\right),$$

where $u=h-h'$ is the thickness deposited after the arrival. This is (1).

Multiplying (2) by $z^*_{\mathbf k}(0)$ before averaging removes every arrival term and leaves the cross-spectrum

$$\frac{\langle z_{\mathbf k}(h)z_{\mathbf k}^*(0)\rangle}{A}=P_{\rm sub}(k)e^{-x/2}. \tag{3}$$

It carries the amplitude factor, because only one of the two surfaces has relaxed.

## Second derivation: balance the power in a thin slice

This derivation needs no history. Let the film grow from $h$ to $h+dh$:

$$z_{\mathbf k}(h+dh)=(1-\nu k^ndh)\,z_{\mathbf k}(h)+\zeta_{\mathbf k}.$$

The slice contains $A\,dh/\Omega$ units. Its random contribution $\zeta_{\mathbf k}$ has zero mean and is uncorrelated with the surface already present. Its mean square is the number of units times $\Omega^2$:

$$\langle|\zeta_{\mathbf k}|^2\rangle=\Omega^2\frac{A\,dh}{\Omega}=\Omega A\,dh .$$

Relaxation of the new material inside its own slice is of order $dh^2$ and drops out. Squaring, averaging and dividing by $A$ gives

$$P(h+dh)=(1-2\nu k^ndh)P(h)+\Omega\,dh+O(dh^2),$$

$$\frac{dP}{dh}=-2\nu k^nP+\Omega. \tag{4}$$

Loss and gain balance at the stationary spectrum $P_\infty=\Omega/(2\nu k^n)$. Put $D=P-P_\infty$. Since $P_\infty$ does not depend on $h$, and $2\nu k^nP_\infty=\Omega$,

$$\frac{dD}{dh}=-2\nu k^n(D+P_\infty)+\Omega=-2\nu k^nD .$$

Hence $D(h)=D(0)e^{-x}$, or

$$P=P_\infty+(P_{\rm sub}-P_\infty)e^{-x},$$

which is (1) with its terms regrouped. Subtracting $P_{\rm sub}$ gives

$$P-P_{\rm sub}=(1-e^{-x})(P_\infty-P_{\rm sub}). \tag{5}$$

The film spectrum is a weighted mean of the substrate spectrum and the stationary spectrum. At a given $k$, whether the film is rougher or smoother than its substrate depends on $P_\infty-P_{\rm sub}$ and not on thickness. Thickness sets how far the change has gone.

## What each derivation assumes

Both need linear relaxation, the same everywhere on the surface, so that Fourier modes do not mix. Neither needs Gaussian noise, because only second moments were used.

The first derivation assumes independent, uniform landing positions throughout the growth. In return it keeps the identity of each contribution and yields the cross-spectrum (3) directly.

The second asks for less about the arrivals. The noise in each slice must be uncorrelated with the present surface and have a known strength. In-plane correlations are allowed: $\Omega$ is then replaced by a function $N(k)$. Noise correlated from slice to slice is not allowed, since the present surface would then be correlated with the next $\zeta_{\mathbf k}$.

Shadowing breaks the independence used in both. The slice argument shows one consequence. Suppose peaks collect extra material, so that the average of $\zeta_{\mathbf k}$ for a given surface is $b_kz_{\mathbf k}dh$ with real $b_k>0$. The cross terms then add $2b_kP$ to the right side of (4):

$$\frac{dP}{dh}=-2(\nu k^n-b_k)P+\Omega .$$

If $b_k>\nu k^n$, the mode grows exponentially and (1) fails completely. This linear bias is a model of preferential capture; real shadowing is also nonlocal and nonlinear.

Equation (1) was tested by depositing discrete particles on a $16\times16$ lattice with finite-difference relaxation, for $n=2$ and $n=4$. With the cell side as unit length, the particle volume was 0.5, the film thickness 40 and the variance of the uncorrelated substrate heights 20; $\nu$ was set so that $x=0.8$ at the smallest wavenumber. At 1, $\sqrt2$ and 2 times that wavenumber, averages over 1500 runs differed from the predicted power by at most 3.0 % for $n=2$ and 2.3 % for $n=4$. The statistical standard error is about 2 %.

## Limits and total intrinsic roughness

For $x\ll1$, $1-e^{-x}\simeq x$ and $P_{\rm int}\simeq\Omega h$. Long waves have had no time to relax, and the random-deposition result returns. For $x\gg1$, $P_{\rm int}\simeq\Omega/(2\nu k^n)$ and the substrate is forgotten. The boundary $x=1$ lies at $k_1=(2\nu h)^{-1/n}$, which moves to longer waves as the film thickens.

The intrinsic variance follows by integration over $k$. With $d^2k=2\pi k\,dk$ and $c=2\nu h$,

$$\sigma_{\rm int}^2=\frac{\Omega}{4\pi\nu}\int_0^\infty k^{1-n}\left(1-e^{-ck^n}\right)dk .$$

Take $n>2$ and integrate by parts, using $k^{2-n}/(2-n)$ as the antiderivative of $k^{1-n}$. The boundary term vanishes at infinity because $n>2$, and at zero because it behaves as $k^{2-n}ck^n=ck^2$. The rest is

$$\frac{1}{n-2}\int_0^\infty k^{2-n}\,cn\,k^{n-1}e^{-ck^n}dk=\frac{cn}{n-2}\int_0^\infty k\,e^{-ck^n}dk .$$

The substitution $v=ck^n$ turns the last integral into $c^{-2/n}\Gamma(2/n)/n$. Thus

$$\sigma_{\rm int}^2=\frac{\Omega}{4\pi\nu}\,\frac{\Gamma(2/n)}{n-2}\,(2\nu h)^{1-2/n},\qquad n>2. \tag{6}$$

For $n=4$, $\Gamma(1/2)=\sqrt\pi$ gives $\sigma_{\rm int}^2=\Omega\sqrt{2\nu h}/(8\sqrt\pi\,\nu)$. The intrinsic rms height grows as $h^{1/4}$.

For $n\le2$ the integral diverges at large $k$, so the atomic scale must enter through a cutoff $K$. For $n=2$ it is easiest to differentiate with respect to $h$ first:

$$\frac{d\sigma_{\rm int}^2}{dh}=\frac{\Omega}{2\pi}\int_0^Kk\,e^{-2\nu k^2h}dk=\frac{\Omega}{8\pi\nu h}\left(1-e^{-2\nu K^2h}\right).$$

Once $2\nu K^2h\gg1$, the variance grows as $(\Omega/8\pi\nu)\ln h$, much more slowly than for $n=4$.

## A TiO2 coating on polished glass

Consider 100 nm of amorphous TiO2. Taking one formula unit as the growth unit, with molar mass 79.87 g/mol and a rough density of 3.8 g/cm$^3$,

$$\Omega=\frac{79.87}{3.8\,N_A}\ \text{cm}^3=0.0349\ \text{nm}^3 .$$

The relaxation parameters are chosen round values, $n=4$ and $\nu=100$ nm$^3$. The substrate has rms roughness $\sigma_0=0.5$ nm and height autocorrelation $\sigma_0^2e^{-r/\xi}$ with $\xi=50$ nm.

The substrate spectrum is the two-dimensional transform of this autocorrelation. Integrating first over $r$ and then over angle,

$$\int_0^\infty e^{-qr}J_0(kr)dr=\frac1{2\pi}\int_0^{2\pi}\frac{d\varphi}{q-ik\cos\varphi}=\frac1{\sqrt{q^2+k^2}} .$$

Applying $-d/dq$ supplies the factor $r$ of the area element. Setting $q=1/\xi$ then gives

$$P_{\rm sub}=2\pi\sigma_0^2\,\frac{q}{(q^2+k^2)^{3/2}}=\frac{2\pi\sigma_0^2\xi^2}{(1+k^2\xi^2)^{3/2}} .$$

At $k=0.1$ nm$^{-1}$, a wavelength of 62.8 nm, $x=2\times100\times10^{-4}\times100=2$. The power factor is $e^{-2}=0.135$ and the amplitude factor $e^{-1}=0.368$. The substrate power of 29.6 nm$^4$ leaves $29.62\times0.1353=4.01$ nm$^4$. The intrinsic part is $1.745\times(1-0.135)=1.51$ nm$^4$, and the total is 5.52 nm$^4$. About 73 % of the power at this wavelength is still inherited.

Doubling $k$ multiplies $x$ by 16. At $k=0.2$ nm$^{-1}$, $x=32$, the inherited power is negligible, and equation (1) gives the stationary 0.109 nm$^4$, against 3.87 nm$^4$ on the substrate. At $k=0.02$ nm$^{-1}$, $x=0.0032$ and the film is a near replica: 1387 nm$^4$ against 1388 nm$^4$.

Two wavenumbers divide the spectrum given by equation (1), which contains no thermal noise. The film is smoother than the substrate above $k=0.018$ nm$^{-1}$, where $P_{\rm sub}=P_\infty$. By (5) this value does not depend on thickness. There is one crossing, because $P_{\rm sub}/P_\infty\propto k^4/(1+k^2\xi^2)^{3/2}$ has logarithmic derivative $4/k-3k\xi^2/(1+k^2\xi^2)>1/k>0$. Below the crossing the film is rougher, but the added power is at most $\Omega h=3.49$ nm$^4$. Intrinsic roughness exceeds transferred roughness above $k=0.111$ nm$^{-1}$, a wavelength of 57 nm. This second boundary does depend on thickness.

Integrated over the spectrum, the transferred rms is 0.426 nm. Equation (6) gives the intrinsic part:

$$\sigma_{\rm int}=\sqrt{\frac{0.0349\times\sqrt{20000}}{8\sqrt\pi\times100}}\ \text{nm}=0.059\ \text{nm}.$$

Variances add, so the film rms is $\sqrt{0.426^2+0.059^2}=0.430$ nm, or 4.3 Å.

The modest fall from 0.5 nm can be traced to long waves. Integrating $P_{\rm sub}$ up to $k_1$ gives the variance $\sigma_0^2[1-(1+k_1^2\xi^2)^{-1/2}]$. Here $k_1=20000^{-1/4}=0.084$ nm$^{-1}$, so $k_1\xi=4.2$ and the corresponding rms is 0.44 nm. This sharp-cutoff estimate is close to the transferred value. Most of the substrate variance lies at waves too long to relax much in 100 nm.

## Effects outside the linear model

**Growth along the local normal.** If the surface advances along its normal, the vertical advance per unit thickness is $\sqrt{1+|\nabla z|^2}\simeq1+g$, with $g=|\nabla z|^2/2$. Let $m$ be the rms gradient. For isotropic Gaussian slopes, each component has variance $m^2/2$ and its square has variance $2(m^2/2)^2=m^4/2$. Hence $g$ has variance $\tfrac14(m^4/2+m^4/2)=m^4/4$ and standard deviation $m^2/2$. Relaxation cannot increase an rms height, so the triangle inequality bounds the first-order height correction by $\tfrac12\int_0^hm^2dh'$. For the example, take the spectrum (1), without thermal noise, and count gradients up to the wavenumber $\pi/\Omega^{1/3}=9.6$ nm$^{-1}$ set by the size of one unit. The Gaussian formula then gives 0.024 nm, or 5.5 % of the film rms, and halving or doubling the cutoff changes this value by about 4 %. It is not a strict bound for discrete arrivals. Near the cutoff a mode relaxes within about $10^{-6}$ nm of growth, so single arrivals are isolated spikes and the slopes are far from Gaussian. Adding the fourth cumulant of the arrival noise makes the standard deviation of $g$ six times $m^2/2$ at full thickness and raises the bound to 0.11 nm (0.026 nm for half the cutoff, 0.85 nm for twice). The spikes are short-lived: over its whole life the slope of one arrival adds a volume of only about $7\times10^{-5}\,\Omega$, which suggests that this larger bound is loose. Including the thermal noise estimated below would raise the Gaussian value to about 2 nm (0.5 nm for half the cutoff, 8 nm for twice), more than the film rms itself. In that case the bound no longer shows that the correction is small.

**Shadowing.** Let the flux arrive within an angle $\theta$ of the substrate normal. A hill can block a ray only if the surface rises between the shaded point and the hill with mean slope above $\cot\theta$; somewhere the local slope must then exceed this value. For $\theta=30^\circ$ the threshold is 1.73. The substrate rms gradient, counted to a cutoff of 9.6 nm$^{-1}$, is 0.219, so the rms slope in one direction is $0.219/\sqrt2=0.155$. The threshold is 11 times larger. The gradient grows as the square root of the cutoff, so the ratio is 16 for half the cutoff and 8 for twice. For Gaussian slopes shadowing is negligible in each case. Scratches, particles and grazing flux are outside this estimate.

**Thermal noise.** If smoothing is thermal surface diffusion, it brings its own fluctuations. The surface energy of the pair $\pm\mathbf k$ is $\gamma k^2|z_{\mathbf k}|^2/A$, where $\gamma$ is the surface energy per area. The pair has two real degrees of freedom, so equipartition gives it $k_BT$ and the equilibrium spectrum is $k_BT/(\gamma k^2)$. Equation (4) reaches this value if the noise strength is $2\nu k^4\times k_BT/(\gamma k^2)=2\nu k^2k_BT/\gamma$. The added spectrum is therefore

$$P_T=\frac{k_BT}{\gamma k^2}(1-e^{-x}).$$

With $T=400$ K and a rough $\gamma=1$ J/m$^2$, its rms up to the same cutoff is 0.066 nm, comparable to the arrival-noise value. Its variance grows logarithmically with the cutoff: the rms is 0.061 nm for half the cutoff and 0.070 nm for twice. It raises the film rms only to 0.435 nm, but it is not small in the short-wave spectrum. At $k=0.111$ nm$^{-1}$ it is 39 % of the arrival noise, and the ratio grows as $k^2$. The intrinsic spectrum quoted above is thus incomplete if the relaxation is thermal. At $k=0.2$ nm$^{-1}$ the film spectrum becomes 0.247 nm$^4$ instead of 0.109 nm$^4$. Above about $k=5.7$ nm$^{-1}$, a wavelength of 1.1 nm, the model film is again rougher than its substrate, although a continuum description is doubtful at that scale. If impacts of energetic particles do the smoothing, this equilibrium argument does not fix the noise.

## Reading the numbers for a real coating

The values of $\nu$ and $n$ are model choices, not measured properties of TiO2. With the other inputs fixed, halving $\nu$ gives a film rms of 0.443 nm and doubling it gives 0.415 nm, changes of about 3 %. The total rms is therefore a poor measure of $\nu$; the spectrum near $k_1$ is more sensitive. Well above $k_1$ the arrival-noise spectrum scales as $1/\nu$, but the stationary thermal spectrum does not depend on $\nu$; where it dominates, the sensitivity is lost (by $k=0.5$ nm$^{-1}$ in the example). The outcome also depends on the substrate. For $\sigma_0=0.1$ nm and all else unchanged, the transferred rms scales to 0.0852 nm and the film has $\sqrt{0.0852^2+0.0590^2}=0.104$ nm. The coating then no longer smooths the surface overall.

The assumption of single-formula-unit arrivals is a weak point for real films, where clusters, columns or crystallites may act as larger units. Since $\sigma_{\rm int}^2\propto\Omega$, independent units of 52 formula units would make the intrinsic rms equal to the transferred 0.426 nm. The film rms would rise to $\sqrt2\times0.426=0.60$ nm, 40 % above the result for single units. Crystallization on heating can also change the relaxation law itself, which this estimate does not cover.

## Computed values

```
particle simulation n=2: largest power error 3.0 %
particle simulation n=4: largest power error 2.3 %
simulation runs 1500, lattice 16 x 16 cells
TiO2 molar mass 79.87 g/mol, rough density 3.8 g/cm3
growth unit volume Omega 0.0349 nm3
exponent n 4, nu 100 nm3, thickness h 100 nm
substrate rms 0.5 nm, correlation length 50 nm
short-wave cutoff k_max 9.61 1/nm
k 0.02 1/nm: wavelength 314.2 nm, x 0.0032
  power factor 0.9968, amplitude 0.9984
  substrate 1388, transferred 1384 nm4
  intrinsic 3.485, total 1387 nm4
  stationary intrinsic spectrum 1091 nm4
k 0.05 1/nm: wavelength 125.7 nm, x 0.125
  power factor 0.8825, amplitude 0.9394
  substrate 201.2, transferred 177.5 nm4
  intrinsic 3.281, total 180.8 nm4
  stationary intrinsic spectrum 27.92 nm4
k 0.1 1/nm: wavelength 62.8 nm, x 2
  power factor 0.1353, amplitude 0.3679
  substrate 29.62, transferred 4.009 nm4
  intrinsic 1.509, total 5.518 nm4
  stationary intrinsic spectrum 1.745 nm4
k 0.2 1/nm: wavelength 31.4 nm, x 32
  power factor 1.266e-14, amplitude 1.125e-07
  substrate 3.869, transferred 4.9e-14 nm4
  intrinsic 0.1091, total 0.1091 nm4
  stationary intrinsic spectrum 0.1091 nm4
long-wave intrinsic limit Omega*h 3.490 nm4
film smoother than substrate above k 0.0182 1/nm
  corresponding wavelength 345 nm
intrinsic exceeds transferred above k 0.1106 1/nm
  corresponding wavelength 56.8 nm
transferred rms 0.4260 nm
intrinsic rms 0.0590 nm
film rms 0.4300 nm = 4.300 angstrom
rms gradient: substrate 0.219, film 0.0189
normal-growth correction, upper bound 0.0235 nm rms
flux limit 30 deg: shadowing slope 1.732
  in substrate directional rms slopes 11.2
thermal case: T 400 K, surface energy 1.0 J/m2
thermal-noise rms 0.0655 nm
film rms with thermal noise 0.4350 nm
thermal/shot noise at intrinsic crossover 0.387
particle-size parameter (k*a)^2 there 0.00131
formula units per cluster for equal intrinsic and transferred rms 52.1
film rms for nu 50 nm3: 0.4431 nm
film rms for nu 200 nm3: 0.4154 nm
```
